# Richardson-Dushman Emission over a Planar Barrier and Its Effective Mass: a program that tests the result

```python
# Richardson-Dushman law for a planar barrier, atomic units, T = kT:
#     J = m T^2 / (2 pi^2) * exp(-Phi/T)
# J: one-way current density; Phi: barrier top above chemical potential;
# m: mass of motion parallel to the plane in the threshold-setting layer.
# The law is tested by integrating the flux over wavevectors. The example
# is a Schottky contact with rough n-type gallium arsenide parameters.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import airy, expit

pi = np.pi
HARTREE = sc.value("Hartree energy in eV")
BOHR_CM = sc.value("Bohr radius") * 100
BOHR_NM = BOHR_CM * 1e7
K_EV = sc.k / sc.e
K_AU = K_EV / HARTREE
CURRENT = sc.value("atomic unit of current") / BOHR_CM**2   # A/cm2
FIELD = HARTREE / BOHR_CM / 1e6                              # MV/cm
X, W = np.polynomial.legendre.leggauss(400)


def integrate(func, a, b):
    return 0.5 * (b - a) * np.sum(W * func(a + 0.5 * (b - a) * (X + 1)))


def law(m, phi, T):
    return m * T**2 / (2 * pi**2) * np.exp(-phi / T)


def emitted_flux(m_in, m_out, step, mu, T, fermi=True):
    """Flux over a step, summed over emitter states that can leave."""
    top = np.sqrt(80 * max(m_in, m_out) * T)
    kp = 0.5 * top * (X + 1)
    low = np.sqrt(np.maximum(
        0, 2 * m_in * step + kp**2 * (m_in / m_out - 1)))
    width = np.sqrt(low**2 + 80 * m_in * T) - low
    kx = low[:, None] + width[:, None] * (X + 1) / 2
    energy = (kx**2 + kp[:, None]**2) / (2 * m_in)
    occ = expit((mu - energy) / T) if fermi else np.exp((mu - energy) / T)
    inner = np.sum(kx / m_in * occ * W, axis=1) * width / 2
    return np.sum(inner * kp * W) * top / 2 / (2 * pi**2)


# Main law with full Fermi statistics, several masses and temperatures
for m, T in [(0.067, 0.001), (0.3, 0.002), (1.0, 0.005)]:
    direct = emitted_flux(m, m, 20 * T, 5 * T, T)
    assert abs(direct / law(m, 15 * T, T) - 1) < 1e-5

# Leading Fermi correction at a low barrier; next term is exp(-6)/9
T = 0.002
fermi_ratio = emitted_flux(0.3, 0.3, 10*T, 7*T, T) / law(0.3, 3*T, T)
fermi_formula = 1 - np.exp(-3) / 4
assert abs(fermi_ratio - fermi_formula) < 4e-4


# Different masses on the two sides of the step
def threshold_mass(m_in, m_out, step, T):
    if m_in >= m_out:
        return m_out
    gap = m_out - m_in
    return m_out - gap * np.exp(-step * m_in / (gap * T))


mass_rows = []
for m_in, m_out, ratio in [(1, .3, 2), (.3, 1, 2), (.3, 1, 20)]:
    flux = emitted_flux(m_in, m_out, ratio * T, 0, T, fermi=False)
    found = flux / law(1.0, ratio * T, T)
    formula = threshold_mass(m_in, m_out, ratio * T, T)
    assert abs(found / formula - 1) < 2e-4
    mass_rows.append((m_in, m_out, ratio, found, formula))


# Ellipsoidal valleys: radial integral done exactly, angles by quadrature
def valley_formula(M, n):
    return np.sqrt(np.linalg.det(M) * (n @ np.linalg.inv(M) @ n))


def valley_direct(M, n):
    inv = np.linalg.inv(M)
    ang = (np.arange(800) + 0.5) * 2 * pi / 800
    s = np.sqrt(1 - X**2)[:, None]
    u = np.stack([s * np.cos(ang), s * np.sin(ang),
                  X[:, None] + 0 * ang], axis=-1)
    wu = u @ inv
    val = np.maximum(wu @ n, 0) / np.sum(wu * u, axis=-1)**2
    return np.sum(val * W[:, None]) * 2 * pi / 800 / pi


ML, MT = 0.98, 0.19
silicon = {}
for name, direction in [("100", [1, 0, 0]), ("111", [1, 1, 1])]:
    n = np.array(direction) / np.linalg.norm(direction)
    total = 0
    for axis in range(3):
        diag = [MT] * 3
        diag[axis] = ML
        M = np.diag(diag)
        assert abs(valley_direct(M, n) / valley_formula(M, n) - 1) < 1e-3
        total += 2 * valley_formula(M, n)
    silicon[name] = total

# Worked example: rough parameters of a lightly doped contact
MASS, PHI_EV, DONORS, EPS = 0.067, 0.80, 1e15, 12.9
TEMP, HOT, MOBILITY, METAL_EV = 300.0, 400.0, 8000.0, 5.5
NONPAR, DRIFT, BREAKDOWN = 0.6, 1e-4, 0.4   # 1/eV, eV/K, MV/cm
T, phi = K_AU * TEMP, PHI_EV / HARTREE
A_free = 4 * pi * sc.e * sc.m_e * sc.k**2 / sc.h**3 / 1e4
assert abs(K_AU**2 / (2 * pi**2) * CURRENT / A_free - 1) < 1e-7
J = law(MASS, phi, T) * CURRENT
J_hot = law(MASS, phi, K_AU * HOT) * CURRENT

# Same current from the doping and the Maxwell velocity distribution
donors = DONORS * BOHR_CM**3


def density(mu):
    return integrate(lambda k: k**2 / pi**2 * expit(
        (mu - k**2 / (2 * MASS)) / T), 0, np.sqrt(80 * MASS * T))


mu_bulk = brentq(lambda mu: density(mu) / donors - 1, -20 * T, 0)
bend = phi + mu_bulk
Nc = 2 * (MASS * T / (2 * pi))**1.5
v_bar = np.sqrt(2 * bend / MASS)
v_top = np.sqrt(v_bar**2 + 80 * T / MASS)
mean_v = integrate(lambda v: v * np.sqrt(MASS / (2 * pi * T))
                   * np.exp(-MASS * v**2 / (2 * T)), v_bar, v_top)
J_gas = donors * mean_v * CURRENT
assert abs(J_gas / J - 1) < 2e-3   # bulk is very slightly degenerate
v_unit = sc.value("atomic unit of velocity") * 100
v_emit = np.sqrt(T / (2 * pi * MASS)) * v_unit

# Surface field: depletion formula against charge with its electron tail
F = np.sqrt(8 * pi * donors * bend / EPS)
F_full = np.sqrt(8 * pi / EPS * integrate(
    lambda p: donors * (1 - np.exp(-p / T)), 0, bend))
assert abs(F / F_full - 1) < 0.03   # formula drops a term of order T/bend
depletion = F * EPS / (4 * pi * donors)

# Classical image-force lowering
lower = np.sqrt(F / EPS)
x_top = 1 / (2 * np.sqrt(EPS * F))
peak = minimize_scalar(lambda x: F * x + 1 / (4 * EPS * x),
                       bounds=(0.1 * x_top, 10 * x_top), method="bounded")
assert abs(peak.fun / lower - 1) < 1e-6

# Quantum transmission between semiconductor and free-electron metal.
# Energies are measured from the barrier top without image force.
e_low, e_high = -0.12 / HARTREE, 14 * T
energies = e_low + 0.5 * (e_high - e_low) * (X[:] + 1)
e_weights = 0.5 * (e_high - e_low) * W
v_metal = np.sqrt(2 * (energies + phi + METAL_EV / HARTREE))
scale = (2 * MASS * F)**(1 / 3)


def outgoing(x):
    ai, aip, bi, bip = airy(-scale * (x + energies / F))
    return bi + 1j * ai, -scale * (bip + 1j * aip) / MASS


def transmission(psi, slope):
    flux = scale / (pi * MASS)
    return 4 * flux / (v_metal * np.abs(psi - 1j * slope / v_metal)**2)


def with_image(strength, cutoff):
    count = len(energies)

    def rhs(x, y):
        pot = -F * x - strength / (4 * EPS * x)
        return np.concatenate([MASS * y[count:],
                               2 * (pot - energies) * y[:count]])
    start = 200 / BOHR_NM
    sol = solve_ivp(rhs, (start, cutoff), np.concatenate(outgoing(start)),
                    method="DOP853", rtol=1e-8, atol=1e-11)
    assert sol.success
    return transmission(sol.y[:count, -1], sol.y[count:, -1])


cut = 0.1 / BOHR_NM
assert np.max(np.abs(with_image(0, cut)
                     / transmission(*outgoing(cut)) - 1)) < 1e-4
bare = transmission(*outgoing(0.0))
v_semi = np.sqrt(2 * energies[-1] / MASS)
step_limit = 4 * v_semi * v_metal[-1] / (v_semi + v_metal[-1])**2
assert abs(bare[-1] / step_limit - 1) < 0.02
boltz = e_weights * np.exp(-energies / T) / T
under = np.sum((bare * boltz)[energies < 0])
over = np.sum((bare * boltz)[energies >= 0])
full = np.sum(with_image(1, cut) * boltz)
full_2 = np.sum(with_image(1, 2 * cut) * boltz)

# Nonparabolic band: count in-plane states by quadrature
a = NONPAR * HARTREE
k_top = np.sqrt(2 * MASS * 40 * T * (1 + a * 40 * T))
count_np = integrate(lambda k: k * np.exp(
    -(np.sqrt(1 + 2 * a * k**2 / MASS) - 1) / (2 * a * T)), 0, k_top)
nonpar = 1 + 2 * a * T
assert abs(count_np / (MASS * T) / nonpar - 1) < 1e-6

# Richardson plot of directly integrated currents with a drifting barrier
temps = np.linspace(TEMP, HOT, 5)
currents = np.array([CURRENT * emitted_flux(
    MASS, MASS, (PHI_EV - DRIFT * (t - TEMP)) / HARTREE, 0, K_AU * t)
    for t in temps])
slope, icept = np.polyfit(1 / temps, np.log(currents / temps**2), 1)
apparent = np.exp(icept) / (MASS * A_free)
assert abs(apparent / np.exp(DRIFT / K_EV) - 1) < 1e-3
assert abs(-slope * K_EV - (PHI_EV + DRIFT * TEMP)) < 1e-5

# Collisions near the barrier top
tau = MOBILITY * 1e-4 * MASS * sc.m_e / sc.e
path = tau * np.sqrt(8 * sc.k * TEMP / (pi * MASS * sc.m_e)) * 1e9
layer = T / F * BOHR_NM

print("CHECKS (masses in electron masses)")
print(f"Fermi factor at Phi=3kT, direct: {fermi_ratio:.5f}")
print(f"Fermi factor at Phi=3kT, formula: {fermi_formula:.5f}")
for r in mass_rows:
    print(f"m_in {r[0]}, m_out {r[1]}, step {r[2]} kT: "
          f"direct {r[3]:.4f}, formula {r[4]:.4f}")
print(f"silicon input masses: {ML} and {MT}")
for name, value in silicon.items():
    print(f"silicon ({name}) prefactor mass, 6 valleys: {value:.3f}")
print("EXAMPLE INPUTS")
print(f"mass: {MASS} electron masses; permittivity: {EPS}")
print(f"barrier: {PHI_EV:.2f} eV; donors: {DONORS:.0e} per cm3")
print(f"temperatures: {TEMP:.0f} K and {HOT:.0f} K")
print(f"mobility: {MOBILITY:.0f} cm2/Vs; metal depth: {METAL_EV} eV")
print(f"nonparabolicity: {NONPAR} per eV; drift: {DRIFT:.0e} eV/K")
print("EXAMPLE RESULTS")
print(f"thermal energy at {TEMP:.0f} K: {T * HARTREE:.5f} eV")
print(f"free-electron prefactor: {A_free:.2f} A/(cm2 K2)")
print(f"prefactor with mass: {MASS * A_free:.3f} A/(cm2 K2)")
print(f"Phi/kT: {phi / T:.3f}")
print(f"Boltzmann factor: {np.exp(-phi / T):.3e}")
print(f"current at {TEMP:.0f} K: {J:.3e} A/cm2")
print(f"current at {TEMP:.0f} K in atomic units: {J / CURRENT:.3e}")
print(f"current at {HOT:.0f} K: {J_hot:.3e} A/cm2")
print(f"ratio hot/cold: {J_hot / J:.0f}")
print(f"band density of states: {Nc / BOHR_CM**3:.3e} per cm3")
print(f"bulk band edge above mu: {-mu_bulk * HARTREE:.4f} eV")
print(f"band bending: {bend * HARTREE:.4f} eV")
print(f"emission velocity sqrt(kT/2 pi m): {v_emit:.3e} cm/s")
print(f"current from doping and gas: {J_gas:.3e} A/cm2")
print("NEGLECTED EFFECTS (factors multiply the current)")
print(f"surface field: {F * FIELD:.4f} MV/cm")
print(f"depletion width: {depletion * BOHR_NM:.0f} nm")
print(f"field / rough breakdown {BREAKDOWN} MV/cm: "
      f"{F * FIELD / BREAKDOWN:.3f}")
print(f"image lowering: {lower * HARTREE:.4f} eV")
print(f"image-force maximum at: {x_top * BOHR_NM:.2f} nm")
print(f"classical image factor: {np.exp(lower / T):.3f}")
print(f"quantum, no image, above top: {over:.3f}")
print(f"quantum, no image, below top: {under:.3f}")
print(f"quantum, no image, total factor: {over + under:.3f}")
print(f"quantum with image, cutoff 0.1 nm: {full:.3f}")
print(f"quantum with image, cutoff 0.2 nm: {full_2:.3f}")
print(f"momentum-relaxation length: {path:.0f} nm")
print(f"distance for a barrier drop of kT: {layer:.1f} nm")
print(f"that distance / momentum-relaxation length: {layer / path:.3f}")
print(f"nonparabolic factor: {nonpar:.4f}")
print(f"Fermi correction exp(-Phi/kT)/4: {np.exp(-phi / T) / 4:.1e}")
print(f"factor for barrier 0.01 eV lower: {np.exp(0.01/HARTREE/T):.3f}")
print(f"apparent/true prefactor with drift: {apparent:.3f}")
print(f"Richardson-plot barrier with drift: {-slope * K_EV:.4f} eV")
print("all good")
```

Printed output:

```
CHECKS (masses in electron masses)
Fermi factor at Phi=3kT, direct: 0.98782
Fermi factor at Phi=3kT, formula: 0.98755
m_in 1, m_out 0.3, step 2 kT: direct 0.3000, formula 0.3000
m_in 0.3, m_out 1, step 2 kT: direct 0.7029, formula 0.7029
m_in 0.3, m_out 1, step 20 kT: direct 0.9999, formula 0.9999
silicon input masses: 0.98 and 0.19
silicon (100) prefactor mass, 6 valleys: 2.106
silicon (111) prefactor mass, 6 valleys: 2.214
EXAMPLE INPUTS
mass: 0.067 electron masses; permittivity: 12.9
barrier: 0.80 eV; donors: 1e+15 per cm3
temperatures: 300 K and 400 K
mobility: 8000 cm2/Vs; metal depth: 5.5 eV
nonparabolicity: 0.6 per eV; drift: 1e-04 eV/K
EXAMPLE RESULTS
thermal energy at 300 K: 0.02585 eV
free-electron prefactor: 120.17 A/(cm2 K2)
prefactor with mass: 8.052 A/(cm2 K2)
Phi/kT: 30.945
Boltzmann factor: 3.636e-14
current at 300 K: 2.635e-08 A/cm2
current at 300 K in atomic units: 1.114e-22
current at 400 K: 1.073e-04 A/cm2
ratio hot/cold: 4071
band density of states: 4.352e+17 per cm3
bulk band edge above mu: 0.1571 eV
band bending: 0.6429 eV
emission velocity sqrt(kT/2 pi m): 1.039e+07 cm/s
current from doping and gas: 2.632e-08 A/cm2
NEGLECTED EFFECTS (factors multiply the current)
surface field: 0.0134 MV/cm
depletion width: 957 nm
field / rough breakdown 0.4 MV/cm: 0.034
image lowering: 0.0122 eV
image-force maximum at: 4.56 nm
classical image factor: 1.606
quantum, no image, above top: 0.579
quantum, no image, below top: 0.149
quantum, no image, total factor: 0.727
quantum with image, cutoff 0.1 nm: 0.977
quantum with image, cutoff 0.2 nm: 0.972
momentum-relaxation length: 127 nm
distance for a barrier drop of kT: 19.2 nm
that distance / momentum-relaxation length: 0.152
nonparabolic factor: 1.0310
Fermi correction exp(-Phi/kT)/4: 9.1e-15
factor for barrier 0.01 eV lower: 1.472
apparent/true prefactor with drift: 3.191
Richardson-plot barrier with drift: 0.8300 eV
all good
```
